# Thermal expansion from phonons: the Grüneisen relation in the quasi-harmonic approximation: a numerical check

```python
"""Test of the Grueneisen relation  alpha_V = gamma * C_V / (B * V)
in the quasi-harmonic approximation.

F(V,T)  = static energy + free energy of phonons with frequencies omega_i(V)
alpha_V = (1/V) dV/dT at fixed pressure
gamma_i = -d ln(omega_i) / d ln(V);  gamma = average of gamma_i weighted by c_i
c_i     = heat capacity of mode i;   C_V = sum of c_i (per atom)
B       = V * d2F/dV2 at fixed T (isothermal bulk modulus)

Model: fcc crystal with nearest-neighbour pair forces. Hartree atomic units,
temperature in kelvin. The direct alpha_V uses only equilibrium volumes
obtained from F; the formula uses gamma_i, c_i and B.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq

KB = constants.k / constants.physical_constants["Hartree energy"][0]
DEPTH, RANGE, R0, MASS = 0.01, 1.0, 5.0, 50000.0
V0 = R0**3 / np.sqrt(2)
STIFF = 2 * DEPTH * RANGE**2      # curvature of the Morse well at R0


def morse(r):
    """Pair energy and its first and second derivatives."""
    e = np.exp(-RANGE * (r - R0))
    return (DEPTH * ((1 - e)**2 - 1),
            2 * DEPTH * RANGE * e * (1 - e),
            2 * DEPTH * RANGE**2 * (2 * e**2 - e))


def spring(r):
    """Harmonic spring with the same curvature at R0."""
    return 0.5 * STIFF * (r - R0)**2, STIFF * (r - R0), STIFF


def first_derivative(f, x, h):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12 * h)


def second_derivative(f, x, h):
    return (-f(x - 2*h) + 16*f(x - h) - 30*f(x)
            + 16*f(x + h) - f(x + 2*h)) / (12 * h**2)


# Twelve neighbours and their integer coordinates in the primitive basis
NEIGHBOURS = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                       if np.dot(v, v) == 2], dtype=float)
PRIMITIVE = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], dtype=float)
INTEGER_COORDS = NEIGHBOURS @ np.linalg.inv(PRIMITIVE)
UNIT = NEIGHBOURS / np.sqrt(2)
ALONG = np.einsum("ri,rj->rij", UNIT, UNIT)
ACROSS = np.eye(3) - ALONG


class Crystal:
    def __init__(self, pair, mesh=8, qpoints=None):
        self.pair = pair
        if qpoints is None:
            # shifted mesh; q and -q are equivalent, so half of it suffices
            g = (np.arange(mesh) + 0.5) / mesh
            qpoints = np.array(list(itertools.product(g[:mesh//2], g, g)))
        self.factor = 1 - np.cos(2*np.pi * np.asarray(qpoints)
                                 @ INTEGER_COORDS.T)
        self.nq = len(self.factor)

    def static(self, V):
        return 6 * self.pair((np.sqrt(2) * V)**(1/3))[0]

    def omega(self, V):
        r = (np.sqrt(2) * V)**(1/3)
        _, slope, curvature = self.pair(r)
        force = curvature * ALONG + slope / r * ACROSS
        dyn = np.einsum("qr,rij->qij", self.factor, force) / MASS
        squares = np.linalg.eigvalsh(dyn)
        assert squares.min() > 0, "unstable phonon"
        return np.sqrt(squares)

    def free_energy(self, V, T):
        w = self.omega(V)
        modes = w / 2 + KB * T * np.log1p(-np.exp(-w / (KB * T)))
        return self.static(V) + modes.sum() / self.nq

    def pressure(self, V, T):
        return -first_derivative(lambda v: self.free_energy(v, T),
                                 V, 1e-3 * V0)

    def volume(self, T, P=0.0):
        return brentq(lambda v: self.pressure(v, T) - P,
                      0.90 * V0, 1.12 * V0, xtol=1e-12, rtol=1e-14)

    def bulk_modulus(self, V, T):
        return V * second_derivative(lambda v: self.free_energy(v, T),
                                     V, 3e-3 * V0)

    def mode_gamma(self, V):
        h = 1e-4
        up, down = self.omega(V * np.exp(h)), self.omega(V * np.exp(-h))
        return -(np.log(up) - np.log(down)) / (2 * h)

    def mode_heat(self, V, T):
        half = self.omega(V) / (2 * KB * T)
        return KB * (half / np.sinh(half))**2

    def gamma_and_heat(self, V, T):
        c = self.mode_heat(V, T)
        return (self.mode_gamma(V) * c).sum() / c.sum(), c.sum() / self.nq

    def alpha_direct(self, T, P=0.0):
        slope = first_derivative(lambda t: self.volume(t, P), T, 0.01 * T)
        return slope / self.volume(T, P)

    def alpha_formula(self, T, P=0.0):
        V = self.volume(T, P)
        gamma, heat = self.gamma_and_heat(V, T)
        B = self.bulk_modulus(V, T)
        return gamma * heat / (B * V), V, B, gamma, heat


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)


crystal = Crystal(morse)
print(f"Morse depth {DEPTH} hartree, range parameter {RANGE} 1/bohr")
print(f"Morse distance {R0} bohr, atomic mass {MASS:.0f} electron masses")
print(f"Boltzmann constant {KB:.6e} hartree/K")
print(f"pair curvature at r0: {STIFF:.4f} hartree/bohr^2")

# Static crystal
B0 = V0 * second_derivative(crystal.static, V0, 3e-3 * V0)
close(B0 * V0, 2 / 3 * STIFF * R0**2, 1e-6)
print(f"static volume per atom {V0:.4f} bohr^3")
print(f"static bulk modulus {B0:.6e} hartree/bohr^3")
print(f"static B0*V0 {B0 * V0:.6f} hartree")

# Zone-boundary point X: two transverse modes, then the longitudinal one
xpoint = Crystal(morse, qpoints=[[0.0, 0.5, 0.5]])
test_volume = 1.03 * V0
r_test = (np.sqrt(2) * test_volume)**(1/3)
_, slope, curvature = morse(r_test)
wx_test = xpoint.omega(test_volume)[0]
close(MASS * wx_test[0]**2, 4 * curvature + 12 * slope / r_test, 1e-10)
close(MASS * wx_test[2]**2, 8 * curvature + 8 * slope / r_test, 1e-10)
wx, gx = xpoint.omega(V0)[0], xpoint.mode_gamma(V0)[0]
close(gx[0], (3 * RANGE * R0 - 3) / 6, 1e-5)
close(gx[2], (3 * RANGE * R0 - 1) / 6, 1e-5)
cx = xpoint.mode_heat(V0, 300.0)[0] / KB
for name, j in (("transverse", 0), ("longitudinal", 2)):
    print(f"X {name} at r0: omega {wx[j]:.6e} hartree, gamma_i {gx[j]:.4f},"
          f" c_i(300 K) {cx[j]:.4f} k_B")

# Main comparison at zero pressure
for T in (100.0, 300.0, 600.0):
    formula, V, B, gamma, heat = crystal.alpha_formula(T)
    direct = crystal.alpha_direct(T)
    close(formula, direct, 1e-5)

    # heat capacity from the free energy at fixed volume
    heat_fd = -T * second_derivative(lambda t: crystal.free_energy(V, t),
                                     T, 0.02 * T)
    close(heat, heat_fd, 1e-5)

    # phonon pressure, zero-point part included
    w, g = crystal.omega(V), crystal.mode_gamma(V)
    energy = w * (0.5 + 1 / np.expm1(w / (KB * T)))
    phonon_pressure = (g * energy).sum() / crystal.nq / V
    static_pressure = -first_derivative(crystal.static, V, 1e-3 * V0)
    close(phonon_pressure, crystal.pressure(V, T) - static_pressure, 1e-6)

    # temperature derivative of the pressure at fixed volume
    dPdT = first_derivative(lambda t: crystal.pressure(V, t), T, 0.02 * T)
    close(gamma * heat / V, dPdT, 1e-5)

    g_static, c_static = crystal.gamma_and_heat(V0, T)
    estimate = g_static * c_static / (B0 * V0)
    print(f"T = {T:.0f} K: V {V:.4f} bohr^3, B {B:.6e} hartree/bohr^3")
    print(f"  C_V {heat / KB:.4f} k_B per atom = {heat:.6e} hartree/K")
    print(f"  gamma weighted {gamma:.4f}, plain mean {g.mean():.4f},"
          f" smallest {g.min():.4f}, largest {g.max():.4f}")
    print(f"  phonon pressure {phonon_pressure:.4e} hartree/bohr^3")
    print(f"  dP/dT at fixed V {dPdT:.4e} hartree/(bohr^3 K)")
    print(f"  alpha_V formula {formula:.6e} 1/K, direct {direct:.6e} 1/K")
    print(f"  alpha_V with all static-volume inputs {estimate:.4e} 1/K")
    if T == 100.0:
        # here the weights matter: the plain mean would fail the comparison
        assert abs(gamma / g.mean() - 1) > 1e-3

# High-temperature limit of the weights, at fixed volume
hot_gamma, hot_heat = crystal.gamma_and_heat(V0, 20000.0)
close(hot_gamma, crystal.mode_gamma(V0).mean(), 1e-4)
close(hot_heat, 3 * KB, 1e-3)

# The same relation at a fixed nonzero pressure
P = 1e-4
formula, V, B, gamma, heat = crystal.alpha_formula(300.0, P)
direct = crystal.alpha_direct(300.0, P)
close(formula, direct, 1e-5)
print(f"P = {P:.1e} hartree/bohr^3, 300 K: V {V:.4f} bohr^3,"
      f" gamma {gamma:.4f}")
print(f"  alpha_V formula {formula:.6e} 1/K, direct {direct:.6e} 1/K")

# Harmonic springs: negative gamma and contraction on heating
springs = Crystal(spring)
formula, V, B, gamma, heat = springs.alpha_formula(300.0)
direct = springs.alpha_direct(300.0)
close(formula, direct, 1e-5)
assert gamma < 0 and direct < 0
print(f"harmonic springs, 300 K: V {V:.4f} bohr^3, gamma {gamma:.4f}")
print(f"  alpha_V formula {formula:.6e} 1/K, direct {direct:.6e} 1/K")

# Sensitivity to the wavevector mesh
fine = Crystal(morse, mesh=12)
for T in (100.0, 300.0):
    coarse_alpha = crystal.alpha_formula(T)[0]
    fine_alpha = fine.alpha_formula(T)[0]
    change = 100 * (fine_alpha / coarse_alpha - 1)
    print(f"mesh 12x12x12 instead of 8x8x8, {T:.0f} K: alpha_V"
          f" {fine_alpha:.6e} 1/K, change {change:.3f} percent")
    assert abs(change) < 2.0

print("all tests passed")
```

Output:

```
Morse depth 0.01 hartree, range parameter 1.0 1/bohr
Morse distance 5.0 bohr, atomic mass 50000 electron masses
Boltzmann constant 3.166812e-06 hartree/K
pair curvature at r0: 0.0200 hartree/bohr^2
static volume per atom 88.3883 bohr^3
static bulk modulus 3.771236e-03 hartree/bohr^3
static B0*V0 0.333333 hartree
X transverse at r0: omega 1.264911e-03 hartree, gamma_i 2.0000, c_i(300 K) 0.8645 k_B
X longitudinal at r0: omega 1.788854e-03 hartree, gamma_i 2.3333, c_i(300 K) 0.7504 k_B
T = 100 K: V 89.4957 bohr^3, B 3.575201e-03 hartree/bohr^3
  C_V 1.1194 k_B per atom = 3.544953e-06 hartree/K
  gamma weighted 1.9997, plain mean 2.0949, smallest 1.4538, largest 2.4581
  phonon pressure 4.5232e-05 hartree/bohr^3
  dP/dT at fixed V 7.9208e-08 hartree/(bohr^3 K)
  alpha_V formula 2.215476e-05 1/K, direct 2.215476e-05 1/K
  alpha_V with all static-volume inputs 2.0117e-05 1/K
T = 300 K: V 90.3049 bohr^3, B 3.341265e-03 hartree/bohr^3
  C_V 2.6337 k_B per atom = 8.340356e-06 hartree/K
  gamma weighted 2.1014, plain mean 2.1147, smallest 1.4621, largest 2.4895
  phonon pressure 7.5846e-05 hartree/bohr^3
  dP/dT at fixed V 1.9408e-07 hartree/(bohr^3 K)
  alpha_V formula 5.808579e-05 1/K, direct 5.808579e-05 1/K
  alpha_V with all static-volume inputs 5.0774e-05 1/K
T = 600 K: V 92.1299 bohr^3, B 2.914342e-03 hartree/bohr^3
  C_V 2.9099 k_B per atom = 9.214990e-06 hartree/K
  gamma weighted 2.1579, plain mean 2.1612, smallest 1.4807, largest 2.5643
  phonon pressure 1.3800e-04 hartree/bohr^3
  dP/dT at fixed V 2.1584e-07 hartree/(bohr^3 K)
  alpha_V formula 7.406154e-05 1/K, direct 7.406154e-05 1/K
  alpha_V with all static-volume inputs 5.6735e-05 1/K
P = 1.0e-04 hartree/bohr^3, 300 K: V 87.8581 bohr^3, gamma 2.0418
  alpha_V formula 4.827848e-05 1/K, direct 4.827848e-05 1/K
harmonic springs, 300 K: V 88.0240 bohr^3, gamma -0.4483
  alpha_V formula -1.119389e-05 1/K, direct -1.119389e-05 1/K
mesh 12x12x12 instead of 8x8x8, 100 K: alpha_V 2.215706e-05 1/K, change 0.010 percent
mesh 12x12x12 instead of 8x8x8, 300 K: alpha_V 5.808866e-05 1/K, change 0.005 percent
all tests passed
```
